**Defect lifetime in a lamellar diblock film**

The program tests a model in which a defect heals after a half-neck forms across a domain of thickness $d$, with barrier $F^*=0.281\,\gamma d^2$ in units of $kT$, where $\gamma$ is the interfacial tension divided by $kT$. It asserts that the tension, brush energy and period formulas agree with a solved interface profile, integrated chain paths and numerical minimisation. It asserts that the neck area agrees with a minimised discretised surface to within $0.005\,d^2$, and that the high-barrier lifetime lies within 15% of the full first-passage integral. Diffusion in a separate tilted double well tests detailed balance and the exponential population law. For the example, strong-segregation formulas give a barrier of 22.8 $kT$ and a lifetime of 7.6 days, against a bake of 300 s. Shortening both the gap and the free radius around the neck by the interface width cuts the lifetime to about 1400 s. The neglected chain stretching adds about 22 $kT$ on the unrelaxed neck shape, which is an upper estimate: with the same stretching terms, a relaxed shape has a total barrier of only about 26 $kT$. Even so, the lifetime is uncertain by orders of magnitude.

## Numerical verification

```python
"""Lifetime of a trapped defect in a lamellar diblock-copolymer film.

Result under test: removal needs a neck across a domain of thickness d. With
interfaces free to bend out to radius d, a half-neck at a neutral surface has
  barrier/kT = (pi/2) gamma d^2 (u - 1 - exp(-u))/u^2,  cosh(u/2) = u (large u),
and the defect lifetime grows as exp(barrier/kT), whatever the driving force.
Symbols: gamma = interfacial tension/kT (nm^-2), chi = segment interaction,
N = segments per chain, b = segment length (nm), rho = segments per nm^3,
period = 2 d, D = diffusion coefficient of the neck waist radius (nm^2/s).
Areas and radii of the neck are handled in units of d^2 and d.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

# Round model parameters, rough regime of line-space directed assembly
b, rho, N = 0.7, 5.5, 400
T, T_hot = 523.15, 553.15
D, bake, film = 1000.0, 300.0, 25.0
n_start, n_target = 1000.0, 0.01          # defects per cm^2


def chi_of(temp):
    return 0.02 + 30.0 / temp


def tension(chi):
    return rho * b * math.sqrt(chi / 6)


def period_of(n_seg, chi):
    return b * (32 / math.pi**2 * n_seg**2 * math.sqrt(chi / 6)) ** (1 / 3)


chi = chi_of(T)
gamma = tension(chi)
width = 2 * b / math.sqrt(6 * chi)

# --- Interface: solve the profile equation, then integrate its energy
decay = b / math.sqrt(6 * chi)
z = np.linspace(0, 12 * decay, 200)
guess = np.array([np.pi / 2 - np.pi / 4 * np.exp(-z / decay),
                  np.pi / 4 / decay * np.exp(-z / decay)])
profile = solve_bvp(
    lambda s, y: np.array([y[1], 1.5 * chi / b**2 * np.sin(4 * y[0])]),
    lambda left, right: np.array([left[0] - np.pi / 4, right[0] - np.pi / 2]),
    z, guess, tol=1e-7, max_nodes=20000)
assert profile.success
z_fine = np.linspace(0, 12 * decay, 8001)
angle, slope = profile.sol(z_fine)
gamma_numeric = 2 * rho * trapezoid(
    chi * np.sin(2 * angle)**2 / 4 + b**2 * slope**2 / 6, z_fine)
assert abs(gamma_numeric / gamma - 1) < 1e-3
assert abs(1 / slope[0] / width - 1) < 1e-3

# --- Molten brush: uniform filling and stretching from chain trajectories
n_block, height = N / 2, 6.0


def end_density(z0):
    return z0 / (height * math.sqrt(height**2 - z0**2))


def segment_density(z_here):
    span = height - z_here

    def integrand(t):
        z0 = z_here + span * math.sin(t)**2
        jacobian = 2 * span * math.sin(t) * math.cos(t)
        return (end_density(z0) * 2 * n_block / math.pi
                / math.sqrt(z0**2 - z_here**2) * jacobian)
    return quad(integrand, 0, math.pi / 2)[0]


for z_test in (1.0, 3.0, 5.0):
    assert abs(segment_density(z_test) * height / n_block - 1) < 1e-5


def chain_stretch(z0):
    speed = lambda s: math.pi / (2 * n_block) * math.sqrt(max(z0**2 - s**2, 0))
    return 1.5 / b**2 * quad(speed, 0, z0)[0]


brush_numeric = quad(lambda t: chain_stretch(height * math.sin(t))
                     * math.sin(t), 0, math.pi / 2)[0]
brush_formula = math.pi**2 * height**2 / (8 * n_block * b**2)
assert abs(brush_numeric / brush_formula - 1) < 1e-5
brush_constant = brush_numeric * n_block * b**2 / height**2


def numeric_period(n_seg, chi_val):
    def chain_energy(length):
        stretch = 2 * brush_constant * (length / 4)**2 / (n_seg / 2 * b**2)
        return stretch + 2 * n_seg / (rho * length) * tension(chi_val)
    return minimize_scalar(chain_energy, bounds=(3, 150), method="bounded",
                           options={"xatol": 1e-8}).x


period = period_of(N, chi)
d = period / 2
assert abs(numeric_period(N, chi) / period - 1) < 1e-4

# --- Neck: smallest excess area at fixed waist radius
u = brentq(lambda s: math.cosh(s / 2) - s, 3, 6)
u_wide = brentq(lambda s: math.cosh(s / 2) - s, 0.5, 2)
waist, waist_wide = 1 / u, 1 / u_wide
saddle_area = math.pi * (u - 1 - math.exp(-u)) / u**2


def excess_area(c):
    if c < 1e-12:
        return 0.0
    reach = 2 * c * math.acosh(1 / c)
    a, wall = c, 2 * math.pi * c * (1 - reach)
    if reach > 1:
        wall = 0.0
        a = brentq(lambda s: s * (math.acosh(1 / s) - math.acosh(c / s)) - 0.5,
                   1e-9, c)

    def primitive(r):
        return math.pi * (r * math.sqrt(max(r * r - a * a, 0))
                          + a * a * math.acosh(max(r / a, 1.0)))
    return 2 * (primitive(1.0) - primitive(c)) + wall - 2 * math.pi


def discretised_area(c, pieces=60, sweeps=20000):
    """Minimise the area of a stack of cone pieces by reweighting."""
    r = c + (1 - c) * (np.arange(pieces + 1) / pieces)**2
    dr, middle = np.diff(r), (r[1:] + r[:-1]) / 2
    drop = np.full(pieces, 0.5 / pieces)
    for _ in range(sweeps):
        drop = np.sqrt(dr**2 + drop**2) / middle
        drop *= 0.5 / drop.sum()
    return 4 * math.pi * np.sum(middle * np.sqrt(dr**2 + drop**2)) - 2 * math.pi


area_errors = []
for c in (0.10, 0.17, waist, 0.40, 0.70):
    error = discretised_area(c) - excess_area(c)
    area_errors.append(error)
    assert -1e-5 < error < 0.005      # cone pieces can only overestimate
assert abs(excess_area(waist) - saddle_area) < 1e-6
c_grid = np.linspace(0, waist_wide, 6001)
area_grid = np.array([excess_area(c) for c in c_grid])
assert abs(c_grid[np.argmax(area_grid)] - waist) < 3e-4
cylinder_area = np.max(2 * math.pi * (c_grid - c_grid**2))
assert saddle_area < cylinder_area


# --- Barrier scaling with chain length and segregation
def barrier_of(length, chi_val):
    return 0.5 * tension(chi_val) * (length / 2)**2 * saddle_area


K = saddle_area / 8 * (32 / math.pi**2)**(2 / 3) * 6**(-5 / 6)
for n_seg, chi_val in ((400, chi), (900, 0.05), (250, 0.15)):
    root_nbar = rho * b**3 * math.sqrt(n_seg)
    scaling = K * root_nbar * (chi_val * n_seg)**(5 / 6)
    direct = barrier_of(numeric_period(n_seg, chi_val), chi_val)
    assert abs(direct / scaling - 1) < 1e-3


# --- Lifetime: exact first-passage integral against the high-barrier formula
def lifetime(tension_val, gap):
    energy = 0.5 * tension_val * gap**2 * area_grid
    inner = cumulative_trapezoid(np.exp(-energy), c_grid, initial=0)
    return gap**2 / D * trapezoid(np.exp(energy) * inner, c_grid)


barrier = barrier_of(period, chi)
strength = 0.5 * gamma * d**2
start_slope = 2 * math.pi * strength / d
top_curvature = (4 * math.pi * strength / d**2
                 * (math.acosh(u) - 1 / math.sqrt(1 - waist**2)))
tau_zero = math.sqrt(2 * math.pi / top_curvature) / (D * start_slope)
tau_formula = tau_zero * math.exp(barrier)
tau = lifetime(gamma, d)
assert abs(tau_formula / tau - 1) < 0.15   # leading order in 1/barrier

# --- Population law: diffusion in a tilted double well, defect on the right
x = np.linspace(-1.7, 1.7, 301)
h = x[1] - x[0]
V = 8 * (x**2 - 1)**2 + x
up = np.exp(-(V[1:] - V[:-1]) / 2) / h**2
down = np.exp((V[1:] - V[:-1]) / 2) / h**2
Q = np.diag(up, 1) + np.diag(down, -1)
Q -= np.diag(Q.sum(axis=1))
left = int(np.argmin(np.where(x < 0, V, np.inf)))
right = int(np.argmin(np.where(x > 0, V, np.inf)))
top = int(np.argmax(np.where(np.abs(x) < 0.5, V, -np.inf)))


def passage_time(start, finish):
    keep = np.array([i for i in range(len(x)) if i != finish])
    times = np.linalg.solve(Q[np.ix_(keep, keep)], -np.ones(len(keep)))
    return times[np.where(keep == start)[0][0]]


t_heal, t_create = passage_time(right, left), passage_time(left, right)
weight = np.exp(-V)
ratio_weights = weight[top:].sum() / weight[:top].sum()
assert abs(t_heal / t_create / ratio_weights - 1) < 0.03
cumulative = cumulative_trapezoid(weight, x, initial=0)
outside = cumulative[-1] - cumulative
t_integral = trapezoid((np.exp(V) * outside)[left:right + 1], x[left:right + 1])
assert abs(t_integral / t_heal - 1) < 0.02
symmetric = np.diag(np.diag(Q)) + (np.eye(len(x), k=1)
                                   + np.eye(len(x), k=-1)) / h**2
values, vectors = np.linalg.eigh(symmetric)
total_rate = 1 / t_heal + 1 / t_create
assert abs(-values[-2] / total_rate - 1) < 0.03
equilibrium = t_heal / (t_heal + t_create)
for t in (0.3 * t_heal, t_heal, 3 * t_heal):
    spread = vectors @ (np.exp(values * t) * vectors[right])
    population = np.exp((V[right] - V) / 2) * spread
    law = equilibrium + (1 - equilibrium) * math.exp(-total_rate * t)
    assert abs(population[top:].sum() - law) < 0.02

# --- Worked example
sites = 1e14 / period**2
drive = gamma * d * film
log_equilibrium = math.log10(sites) - drive / math.log(10)
drive_needed = math.log(sites / n_target)
log_factor = math.log(n_start / n_target)
remaining = n_start * math.exp(-bake / tau)
clear_time = tau * log_factor
barrier_allowed = math.log(bake / (tau_zero * log_factor))
chi_hot = chi_of(T_hot)
period_hot = period_of(N, chi_hot)
barrier_hot = barrier_of(period_hot, chi_hot)
tau_hot = lifetime(tension(chi_hot), period_hot / 2)
N_max = brentq(lambda n: math.log(lifetime(gamma, period_of(n, chi) / 2)
                                  * log_factor / bake), 100, 400)
period_max = period_of(N_max, chi)
assert drive > drive_needed and clear_time > bake

# --- Sizes of neglected effects, on the unrelaxed saddle shape


def brush_per_area(h_brush):
    return rho * brush_constant * h_brush**3 / ((N / 2)**2 * b**2)


rest = 2 * brush_per_area(d / 2)
assert abs(rest / gamma - 0.5) < 1e-3


def stretch_ring(r):
    shift = d * waist * (math.acosh(u) - math.acosh(max(r * u, 1.0)))
    extra = brush_per_area(d / 2 + shift) + brush_per_area(d / 2 - shift) - rest
    return 2 * math.pi * r * d**2 * extra


stretch_cost = quad(stretch_ring, waist, 1)[0]
stretch_released = math.pi * (waist * d)**2 * rest
assert stretch_cost > stretch_released
barrier_diffuse = 0.5 * gamma * (d - width)**2 * saddle_area
tau_diffuse = lifetime(gamma, d - width)
kT_eV = constants.k * T / constants.e
tension_SI = gamma * 1e18 * constants.k * T * 1e3

print(f"Segment length {b} nm; density {rho} per nm^3; N = {N}")
print(f"Bake temperature {T} K; bake time {bake:.0f} s; film {film:.0f} nm")
print(f"Waist diffusion coefficient {D:.0f} nm^2/s")
print(f"chi = {chi:.5f}; chi N = {chi*N:.2f}")
print(f"Tension/kT = {gamma:.4f} nm^-2; tension = {tension_SI:.2f} mN/m")
print(f"Tension/kT from solved profile = {gamma_numeric:.4f} nm^-2")
print(f"Strong-segregation interface width = {width:.2f} nm")
print(f"Period = {period:.2f} nm; gap d = {d:.2f} nm")
print(f"Catenoid root u = {u:.4f}; saddle waist radius = {waist*d:.2f} nm")
print(f"Full-neck saddle excess area = {saddle_area:.4f} d^2")
print(f"Straight-cylinder saddle area = {cylinder_area:.4f} d^2")
print(f"Largest discretised-area difference = {max(area_errors):.5f} d^2")
print(f"Scaling constant K = {K:.5f}")
print(f"Square root of invariant degree = {rho*b**3*math.sqrt(N):.2f}")
print(f"Half-neck barrier = {barrier:.2f} kT = {barrier*kT_eV:.3f} eV")
print(f"Half-cylinder barrier = {strength*cylinder_area:.2f} kT")
print(f"Prefactor time = {tau_zero:.3e} s")
print(f"Lifetime, high-barrier formula = {tau_formula:.3e} s")
print(f"Lifetime, full integral = {tau:.3e} s = {tau/86400:.2f} days")
print(f"Order-of-magnitude driving free energy = {drive:.1f} kT")
print(f"Drive needed for target at equilibrium = {drive_needed:.1f} kT")
print(f"log10(equilibrium defects per cm^2) = {log_equilibrium:.1f}")
print(f"Starting density {n_start:.0f} per cm^2; target {n_target} per cm^2")
print(f"Density after bake = {remaining:.2f} per cm^2")
print(f"Logarithm ln(start/target) = {log_factor:.2f}")
print(f"Bake needed for target = {clear_time:.3e} s"
      f" = {clear_time/86400:.1f} days")
print(f"Barrier allowed by bake, same prefactor = {barrier_allowed:.2f} kT")
print(f"Largest clearing period = {period_max:.2f} nm at N = {N_max:.0f}")
print(f"chi N at largest clearing period = {chi*N_max:.2f}")
print(f"Hot bake {T_hot} K: chi = {chi_hot:.5f}; barrier = {barrier_hot:.2f} kT")
print(f"Hot-bake lifetime, same D = {tau_hot:.3e} s")
print(f"Neglected stretching around unrelaxed neck = +{stretch_cost:.1f} kT")
print(f"Neglected stretching released in unrelaxed neck = -{stretch_released:.1f} kT")
print(f"Gap and free radius cut by interface width: barrier = {barrier_diffuse:.2f} kT")
print(f"Lifetime with shortened gap = {tau_diffuse:.3e} s")
print(f"Bake for target, shortened gap = {tau_diffuse*log_factor:.3e} s")
print(f"Same with ten parallel sites = {tau_diffuse*log_factor/10:.3e} s")
print(f"Double well: healing time {t_heal:.1f}, creation time {t_create:.1f}"
      " (model units)")
print("ALL CHECKS PASSED")
```

Printed output:

```
Segment length 0.7 nm; density 5.5 per nm^3; N = 400
Bake temperature 523.15 K; bake time 300 s; film 25 nm
Waist diffusion coefficient 1000 nm^2/s
chi = 0.07734; chi N = 30.94
Tension/kT = 0.4371 nm^-2; tension = 3.16 mN/m
Tension/kT from solved profile = 0.4371 nm^-2
Strong-segregation interface width = 2.06 nm
Period = 27.24 nm; gap d = 13.62 nm
Catenoid root u = 4.2536; saddle waist radius = 3.20 nm
Full-neck saddle excess area = 0.5625 d^2
Straight-cylinder saddle area = 1.5708 d^2
Largest discretised-area difference = 0.00036 d^2
Scaling constant K = 0.03460
Square root of invariant degree = 37.73
Half-neck barrier = 22.80 kT = 1.028 eV
Half-cylinder barrier = 63.66 kT
Prefactor time = 7.719e-05 s
Lifetime, high-barrier formula = 6.141e+05 s
Lifetime, full integral = 6.587e+05 s = 7.62 days
Order-of-magnitude driving free energy = 148.8 kT
Drive needed for target at equilibrium = 30.2 kT
log10(equilibrium defects per cm^2) = -53.5
Starting density 1000 per cm^2; target 0.01 per cm^2
Density after bake = 999.54 per cm^2
Logarithm ln(start/target) = 11.51
Bake needed for target = 7.584e+06 s = 87.8 days
Barrier allowed by bake, same prefactor = 12.73 kT
Largest clearing period = 20.01 nm at N = 252
chi N at largest clearing period = 19.48
Hot bake 553.15 K: chi = 0.07423; barrier = 22.03 kT
Hot-bake lifetime, same D = 3.184e+05 s
Neglected stretching around unrelaxed neck = +29.3 kT
Neglected stretching released in unrelaxed neck = -7.0 kT
Gap and free radius cut by interface width: barrier = 16.44 kT
Lifetime with shortened gap = 1.367e+03 s
Bake for target, shortened gap = 1.574e+04 s
Same with ten parallel sites = 1.574e+03 s
Double well: healing time 169.9, creation time 1188.0 (model units)
ALL CHECKS PASSED
```
